\section*{Thermal decay length of the metallic density matrix}

\subsection*{Pole sum}

I work in one dimension, per spin, with independent electrons at chemical potential $\mu$ and temperature $T$; $k_B$ is Boltzmann's constant. For an even band $E(k)$,
\begin{equation}
\rho(x)=\int\frac{dk}{2\pi}\,\frac{e^{ikx}}{e^{(E(k)-\mu)/k_BT}+1},\qquad x>0 .
\end{equation}
The Fermi function has poles where $E=\mu\pm i(2n+1)\pi k_BT$, $n=0,1,2,\dots$, and near such a point it behaves as $-k_BT/[E'(k_n)(k-k_n)]$. For the parabola $E=\hbar^2k^2/2m$ I close the contour in the upper half plane, on arcs that pass between the poles. The poles come in pairs $k_n$ and $-k_n^*$, and their residues combine to
\begin{equation}
\rho(x)=2k_BT\sum_{n\ge0}\mathrm{Im}\,\frac{e^{ik_nx}}{E'(k_n)},\qquad E(k_n)=\mu+i(2n+1)\pi k_BT ,
\end{equation}
with $\mathrm{Re}\,k_n>0$ and $\mathrm{Im}\,k_n>0$. The $n=0$ pole lies closest to the real axis, so the decay rate at large $x$ is $\kappa=\mathrm{Im}\,k_0$.

\subsection*{Dimensional analysis}

For the parabola the inputs are $x$, $\hbar^2/m$, $k_BT$ and $\mu$. They form two dimensionless groups, $x/\lambda_T$ and $\eta=\mu/k_BT$, where $\lambda_T=\sqrt{2\pi\hbar^2/(mk_BT)}$. Since $E/k_BT=k^2\lambda_T^2/4\pi$, the rate is
\begin{equation}
\kappa=\frac{2\sqrt\pi}{\lambda_T}S(\eta),\qquad
S=\mathrm{Im}\sqrt{\eta+i\pi}=\sqrt{\frac{\sqrt{\eta^2+\pi^2}-\eta}{2}} .
\end{equation}
For a straight band of velocity $v_F$ the thermal length can be built from $\hbar v_F$ and $k_BT$ alone, so it scales as $\hbar v_F/k_BT$. The pole supplies the factor $1/\pi$.

\subsection*{Regimes of $\eta$}

I expand the square root in each regime:
\begin{equation}
S\simeq\begin{cases}
\dfrac{\pi}{2\sqrt\eta}\left(1-\dfrac{\pi^2}{8\eta^2}\right), & \eta\gg1,\\[\medskipamount]
\sqrt{\dfrac{\pi}{2}}\left(1-\dfrac{\eta}{2\pi}\right), & |\eta|\ll1,\\[\medskipamount]
\sqrt{|\eta|}\left(1+\dfrac{\pi^2}{8\eta^2}\right), & \eta\ll-1 .
\end{cases}
\end{equation}
With $k_F=\sqrt{2m\mu}/\hbar$ and $v_F=\hbar k_F/m$, the first line gives
\begin{equation}
\kappa\to\frac1\xi=\frac{\pi k_BT}{\hbar v_F}.
\end{equation}
The middle line gives $\kappa=\sqrt2\,\pi/\lambda_T$ at $\mu=0$. The leading forms of the outer lines meet this plateau at $\eta=\pi/2$ and $\eta=-\pi/2$, which I take as the crossovers.

\subsection*{Regimes of $x$, degenerate side}

For $\eta\gg1$ I linearise the band at $k_F$, so that $k_n=k_F+i(2n+1)/\xi$ and $E'(k_n)=\hbar v_F$. The sum is then geometric:
\begin{equation}
\rho(x)=\frac{2k_BT}{\hbar v_F}\sin(k_Fx)\sum_{n\ge0}e^{-(2n+1)x/\xi}
=\frac{\sin(k_Fx)}{\pi\xi\sinh(x/\xi)} .
\end{equation}
Its two ends are
\begin{equation}
\rho\simeq\frac{\sin k_Fx}{\pi x}\left(1-\frac{x^2}{6\xi^2}\right)\ (x\ll\xi),\qquad
\rho\simeq\frac{2\sin k_Fx}{\pi\xi}\,e^{-x/\xi}\left(1+e^{-2x/\xi}\right)\ (x\gg\xi).
\end{equation}
The envelope has the local decay rate $\xi^{-1}\coth(x/\xi)$. Its asymptotes $1/x$ and $1/\xi$ cross at $x=\xi$.

Band curvature sets a second, longer scale. From $k_0=k_F\sqrt{1+i\pi/\eta}$ and $E'(k_0)\propto k_0$, the $n=0$ term acquires the phase shift
\begin{equation}
\delta\simeq\frac{\pi}{4\eta}\left(\frac{x}{\xi}-2\right).
\end{equation}
The linearised form therefore also requires $x/\xi\ll4\eta/\pi$ if it is to reproduce the oscillation as well as the envelope.

\subsection*{Regimes of $x$, nondegenerate side}

For $\eta<0$ I expand the Fermi function in powers of $e^{\eta}$ and integrate the Gaussians. The first two terms are
\begin{equation}
\lambda_T\rho(x)\simeq e^{\eta}e^{-\pi x^2/\lambda_T^2}
-\frac{e^{2\eta}}{\sqrt2}\,e^{-\pi x^2/2\lambda_T^2}.
\end{equation}
The Gaussian is thus the limit $\eta\to-\infty$ at fixed $x/\lambda_T$. At fixed $\eta$ it cannot persist to all distances, because its local rate $2\pi x/\lambda_T^2$ grows without bound while the pole rate is finite. Setting this local rate equal to $2\sqrt{\pi|\eta|}/\lambda_T$, I find the crossover
\begin{equation}
x_c=\lambda_T\sqrt{|\eta|/\pi}.
\end{equation}

\subsection*{Metallic nanotube: the band}

I model an armchair tube with one orbital per atom and nearest-neighbour hopping $-\gamma$. The atoms sit on rings spaced by $d=a/2$ along the axis, where $a$ is the period. Each atom has one neighbour in its own ring and one in each adjacent ring, and all three belong to the other sublattice. I keep the states that are uniform around the ring. Equal signs on the two sublattices give the even channel,
\begin{equation}
\varepsilon(\theta)=-\gamma(1+2\cos\theta),\qquad\theta=kd,
\end{equation}
and opposite signs give the odd channel, with energy $-\varepsilon(\theta)$. Both cross zero at $\theta=2\pi/3$, where $\hbar v_F=\sqrt3\,\gamma d$. At $\mu=0$ the matrix element between even-channel states $j$ rings apart is $\rho_j=d\,\rho(jd)$. The odd channel has $\delta_{j0}-\rho_j$, so it decays at the same rate.

The parabola's $\eta$ is no guide here, since $\mu=0$ lies at a band crossing and not at a band edge. The small parameter is $u=\pi k_BT/\gamma$. The pole condition $\cos\theta_0=-(1+iu)/2$ gives
\begin{equation}
\kappa d=\mathrm{Im}\,\theta_0\simeq
\begin{cases}
\dfrac{u}{\sqrt3}\left(1-\dfrac{u^2}{9}\right), & u\ll1,\\[\medskipamount]
\ln u+\dfrac{3}{2u^2}, & u\gg1 .
\end{cases}
\end{equation}
The low-temperature length $\hbar v_F/\pi k_BT$ shrinks to one ring spacing at $u=\sqrt3$, which marks the crossover. A small shift of $\mu$ from zero multiplies the low-temperature rate by $1+\mu/3\gamma$ in the even channel and by $1-\mu/3\gamma$ in the odd one.

\subsection*{Metallic nanotube: numbers}

I take $T=$ 300 K and assume $\gamma=$ 2.7 eV and $a=$ 0.25 nm. All the values below belong to this model.

\begin{itemize}
\item Thermal energy: $k_BT=$ 25.9 meV, hence $u=$ 0.0301.
\item Velocity: $v_F=$ 888 km/s.
\item Decay length: $\xi=$ 7.20 nm, or 57.6 ring spacings.
\item Leading curvature correction: it lowers the rate by 0.010 percent.
\item Temperature crossover: $k_BT=\sqrt3\gamma/\pi=$ 1.49 eV.
\item Doping: an assumed $\mu=$ 0.1 eV changes the rate, to first order in $\mu/\gamma$, by 1.23 percent, upward in the even channel and downward in the odd one.
\end{itemize}

The factor by which temperature reduces the envelope from its $T=0$ value is $A=(x/\xi)/\sinh(x/\xi)$:

\begin{center}
\begin{tabular}{rrrr}
$j$ & $x$ (nm) & $x/\xi$ & $A$\\ \hline
8 & 1.00 & 0.139 & 0.997\\
80 & 10.0 & 1.39 & 0.738\\
320 & 40.0 & 5.56 & 0.0429
\end{tabular}
\end{center}

The first row lies on the algebraic side of $x=\xi$ and the last on the exponential side. For the middle row I also integrated the full cosine band at $\mu=0$. This gives $\rho_j=$ −0.00255, against −0.00254 from the linearised form.

Expanding $\theta_0$ and $\varepsilon'(\theta_0)$ in $u$, I find the phase shift of the $n=0$ term,
\begin{equation}
\delta\simeq-\frac{u}{6}\left(\frac{x}{\xi}-2\right).
\end{equation}
The linearised oscillation therefore requires $x\ll6\xi/u=$ 1.44 $\mu$m. At fixed $\gamma$ and $a$, with $u\ll1$, the decay length scales as $1/T$ and this phase length as $1/T^2$.